# Recurrence and Capture in a Trap Coupled to One Vibration

**Q:** In bias instability, a carrier leaves the channel, enters an oxide trap, the lattice relaxes around it, and the charge stays. I tried to model this with one channel state, one trap state and one vibration. The charge keeps coming back. What did I leave out?

**A:** Let us first see what the model contains. With the carrier in the channel (state i) or in the trap (state f), the lattice energies are

\[
H_i=\hbar\omega\,a^\dagger a,\qquad
H_f=\hbar\omega\left[a^\dagger a+\sqrt S\,(a+a^\dagger)+S\right]-E_0 .
\]

The zero-point energy is dropped, and a constant real element \(V\) couples i and f. Put \(b=a+\sqrt S\). Then \(b^\dagger b=a^\dagger a+\sqrt S(a+a^\dagger)+S\), so \(H_f=\hbar\omega\,b^\dagger b-E_0\). This is the same oscillator with a displaced minimum. The relaxation energy is \(S\hbar\omega\), and \(E_0=p\hbar\omega\) is the energy released by capture.

Without \(V\) there are two ladders of levels, with finitely many levels below any given energy. A bounded coupling cannot turn them into a continuum. The full Hamiltonian therefore has discrete energies \(E_k\), and the amplitude for finding the initial state again is

\[
A(t)=\sum_k |c_k|^2e^{-iE_kt/\hbar},\qquad \sum_k|c_k|^2=1 .
\]

**Q:** A sum of many oscillations can cancel. Why must it recover?

**A:** Keep \(K\) terms, leaving out a total weight \(\eta\) as small as you like. Divide the range of each of the \(K\) phases into \(M\) equal parts, which makes \(M^K\) boxes. Look at the phases at times \(0,\tau,2\tau,\dots\). After more than \(M^K\) looks, two of them, at \(j\tau\) and \(l\tau\), fall in the same box. At the time \((l-j)\tau\) every kept phase is then within \(2\pi/M\) of a multiple of \(2\pi\). Since \(|e^{i\phi}-1|\le|\phi|\), and each omitted term differs from its initial value by at most twice its weight,

\[
|A-1|\le \frac{2\pi}{M}+2\eta .
\]

The step \(\tau\) may be as long as we please, so such returns occur arbitrarily late. The trap population obeys \(P\le1-|A|^2\), because the initial state lies wholly in i. It therefore comes back arbitrarily close to zero and cannot settle at a nonzero value. For a thermal start, keep finitely many initial vibrational levels with nearly all the weight and apply the argument to all their phases together.

The typical value is a different matter. In the time average of \(|A|^2\) the cross terms between different energies vanish, leaving \(\sum_k|c_k|^4\) if no levels coincide. For \(S=1\), \(p=1\), \(V=0.3\,\hbar\omega\), diagonalization gives a mean of 0.452, and sampling at late times gives the same. Within that sample the return probability fell to 0.0006 and rose to 0.997, the latter after about 12,350 vibrational periods.

**Q:** That is strong coupling. The golden rule is meant for weak coupling, so what happens there?

**A:** Start in the lowest vibrational level of i. Since \(a|0_i\rangle=0\), we have \(b|0_i\rangle=\sqrt S|0_i\rangle\). With \(f_m=\langle m_f|0_i\rangle\), projecting on \(\langle m_f|\) gives \(\sqrt{m+1}\,f_{m+1}=\sqrt S f_m\). Repeated use of this and normalization give

\[
f_m^2=e^{-S}\frac{S^m}{m!}.
\]

The trap level \(m\) lies at \((m-p)\hbar\omega\) relative to the initial energy. To first order in \(V\) its amplitude is

\[
a_m(t)=-\frac{iVf_m}{\hbar}\int_0^t e^{i(m-p)\omega t'}dt' .
\]

The integral has squared modulus \(4\sin^2[(p-m)\omega t/2]/[(p-m)\omega]^2\), so

\[
P(t)=\sum_m\frac{4V^2f_m^2}{[(p-m)\hbar\omega]^2}\sin^2\frac{(p-m)\omega t}{2}.
\]

Take rough values for an electron trap in SiO2 about 1 nm from silicon: \(\hbar\omega=0.06\) eV, \(S=20\), \(E_0=0.6\) eV, hence \(p=10\), and \(V=10^{-5}\) eV. The period is \(T=2\pi/\omega=68.9\) fs.

First shift the trap by half a quantum, to \(p=10.5\). At \(t=T\) every sine squared is one, and at \(2T\) every one is zero. Diagonalization gives \(P=1.06\times10^{-8}\) after one period and \(2\times10^{-24}\) after two. The carrier has barely entered before it is back.

At \(p=10\) the level \(m=10\) is resonant. At whole periods the other terms vanish, and the resonant one, taken as a limit, leaves

\[
P=\left(\frac{vt}{\hbar}\right)^2,\qquad v=Vf_p .
\]

A rate would give growth proportional to \(t\). Here the population rises a hundredfold between one and ten periods, from \(6.38\times10^{-9}\) to \(6.38\times10^{-7}\).

**Q:** Quadratic growth cannot go on. Does it turn into capture?

**A:** It turns into an oscillation. The other levels are at least \(\hbar\omega\gg V\) away, so keep the resonant pair and allow a detuning \(\Delta\):

\[
\begin{pmatrix}0&v\\v&\Delta\end{pmatrix}=\frac\Delta2+M,\qquad
M^2=R^2=v^2+\frac{\Delta^2}{4}.
\]

Because \(M^2\) is a number, \(e^{-iMt/\hbar}=\cos(Rt/\hbar)-i(M/R)\sin(Rt/\hbar)\). The squared off-diagonal element is

\[
P(t)=\frac{4v^2}{4v^2+\Delta^2}\,\sin^2\frac{\sqrt{4v^2+\Delta^2}\,t}{2\hbar}.
\]

On resonance \(P=\sin^2(vt/\hbar)\), which returns to zero at

\[
t_R=\frac{\pi\hbar}{v}=\frac T2\,\frac{\hbar\omega}{v}.
\]

Here \(f_{10}^2=5.82\times10^{-3}\), so \(v=7.63\times10^{-7}\) eV and \(t_R=34.5\ \text{fs}\times0.06/(7.63\times10^{-7})=2.71\) ns. Diagonalization with all the levels gives a trap population of 1.000 at half this time and \(1.6\times10^{-9}\) at the full time.

The resonance is also extremely narrow. At \(\Delta=2v\) the largest transfer is already one half. For a trap 1 nm deep, the full width \(4v\) corresponds to a field change of \(3\times10^{-5}\) MV/cm, while one vibrational quantum corresponds to 0.6 MV/cm.

**Q:** My devices run at 300 K. Does the thermal spread not wash the oscillation out?

**A:** It blurs it without making it irreversible. Level \(n\) of i is resonant with level \(n+p\) of f, with its own coupling \(v_n=V|\langle (n+p)_f|n_i\rangle|\). A thermal start is a mixture, so probabilities add:

\[
P(t)=\sum_n p_n\sin^2\frac{v_nt}{\hbar},\qquad p_n=(1-e^{-\hbar\omega/k_BT_L})\,e^{-n\hbar\omega/k_BT_L},
\]

where \(T_L\) is the lattice temperature. At every multiple of \(t_R\) the term \(n=0\) vanishes. The rest cannot exceed \(1-p_0=e^{-\hbar\omega/k_BT_L}\), which is 0.098 at 300 K. The computed population at the first return is 0.058.

**Q:** Yet I can write down the golden rule for this model and insert the overlap. Where does it break?

**A:** In a time integral that is assumed to converge. First-order evolution from a vibrational level \(|n\rangle\) of i gives the trap component \(-(iV/\hbar)\int_0^tdt_1\,e^{iH_ft_1/\hbar}e^{-iH_it_1/\hbar}|n\rangle\). Take its squared norm and average over \(p_n\). The thermal weights commute with \(H_i\), so the integrand depends on the time difference alone:

\[
P(t)=\frac{V^2}{\hbar^2}\int_0^t\!\!\int_0^t dt_1dt_2\,C(t_2-t_1),\quad
C(\tau)=\sum_np_n\langle n|e^{iH_i\tau/\hbar}e^{-iH_f\tau/\hbar}|n\rangle .
\]

Differentiating the two upper limits gives two complex-conjugate terms, since \(C(-\tau)=C(\tau)^*\):

\[
\frac{dP}{dt}=\frac{2V^2}{\hbar^2}\,\mathrm{Re}\int_0^tC(\tau)\,d\tau .
\]

Now insert the levels of \(H_f\), and let \(W_j=\sum_np_n|\langle(n+j)_f|n_i\rangle|^2\) be the total weight for gaining \(j\) quanta. Then

\[
C(\tau)=e^{ip\omega\tau}G(\tau),\qquad G(\tau)=\sum_jW_je^{-ij\omega\tau}.
\]

\(G\) has period \(T\): the lattice forgets nothing. Integration gives

\[
\frac{dP}{dt}=\frac{2V^2}{\hbar^2}\sum_jW_j\frac{\sin[(p-j)\omega t]}{(p-j)\omega},
\]

where the term \(j=p\), if present, equals \(W_pt\). A golden-rule rate is the constant value this expression should reach. For noninteger \(p\) it oscillates indefinitely. For integer \(p\) it grows: with a cold mode, the integral at 50.5 periods is 101 times that at 0.5 periods, the ratio of the times. The formal limit \(\sin(xt)/x\to\pi\delta(x)\) yields isolated spikes, infinite on the ladder and zero between its rungs.

**Q:** Then I give the spikes a small width. Is that legitimate?

**A:** The mathematics is easy, but the width has to mean something. Suppose the phase relation between i and f is lost as \(e^{-\gamma\tau}\). Successive periods then form a geometric series:

\[
\int_0^\infty e^{(ip\omega-\gamma)\tau}G\,d\tau
=\frac{\int_0^Te^{(ip\omega-\gamma)\tau}G\,d\tau}{1-e^{(ip\omega-\gamma)T}} .
\]

For integer \(p\) and \(\gamma\to0\) the denominator vanishes, because each period adds the same amount. Integrating term by term instead gives

\[
k=\frac{2V^2}{\hbar^2}\sum_jW_j\frac{\gamma}{[(p-j)\omega]^2+\gamma^2}.
\]

At 300 K, \(\gamma/\omega=0.001,\ 0.01,\ 0.1\) gives \(4.8\times10^7\), \(4.8\times10^6\) and \(5.1\times10^5\) s⁻¹ at \(p=10\). At \(p=10.5\) it gives \(6.7\times10^2\), \(6.7\times10^3\) and \(6.5\times10^4\) s⁻¹. A width inserted for convenience fixes the answer, and taking it to zero does not recover a common limit.

**Q:** What supplies a width that I can defend?

**A:** One source is that an oxide vibrates at many frequencies. Let modes of frequency \(\omega_q\) share the coupling, with \(\sum_qS_q=S\), and start them cold. For one cold mode the Poisson weights sum to \(\exp[S(e^{-i\omega\tau}-1)]\). Independent modes multiply, so

\[
G(\tau)=e^{S[g(\tau)-1]},\qquad g(\tau)=\frac1S\sum_qS_qe^{-i\omega_q\tau}.
\]

For a flat continuous band of width \(w\) centred at \(\omega\),

\[
g(\tau)=e^{-i\omega\tau}\,\frac{\sin(w\tau/2)}{w\tau/2}\longrightarrow0 .
\]

The frequencies drift out of step and memory fades. Expand \(G=\sum_me^{-S}(S^m/m!)\,g^m\). The power \(g^m\) is the Fourier transform of \(\rho_m(\Omega)\), the density of the sum of \(m\) frequencies drawn from the band. Hence \(\mathrm{Re}\int_0^\infty e^{ip\omega\tau}g^md\tau=\pi\rho_m(p\omega)\) for \(m\ge1\), and

\[
k=\frac{2\pi V^2}{\hbar^2\omega}D,\qquad
D=\omega\sum_{m\ge1}e^{-S}\frac{S^m}{m!}\,\rho_m(p\omega).
\]

The term \(m=0\) leaves a bounded oscillation, of size \(e^{-S}/(\pi pD)\) relative to \(k\). For the band used next this is about \(10^{-8}\), negligible and not a rate.

With a band from 0.045 to 0.075 eV, \(D=6.21\times10^{-3}\) at \(p=10\). The directly computed time integral, using 51 modes, agrees after 50 periods. Since \(\omega=2\pi/T\),

\[
kT=4\pi^2\left(\frac{V}{\hbar\omega}\right)^2D
=39.5\times(1.67\times10^{-4})^2\times6.21\times10^{-3}=6.8\times10^{-9}.
\]

This means \(k=9.9\times10^4\) s⁻¹, a capture time of 10 µs. At \(p=10.5\) the rate is \(1.3\times10^5\) s⁻¹, so the sharp comb has gone.

The small value of \(kT\) matters. For this band the integral settles to within 1% after about one period, while the population has hardly changed. Each later interval then begins without useful phase memory, so the same fraction of the remaining channel population is lost per unit time, which gives exponential decay.

A continuum must also exist at the right energy. If the band is only \(0.05\,\omega\) wide, ten quanta cover 9.75 to 10.25 \(\hbar\omega\), and eleven begin at 10.725 \(\hbar\omega\). At \(p=10.5\) there is a gap, \(D=0\), and no rate at this order.

**Q:** A finite sample has finitely many modes. By your own theorem it must recur.

**A:** It must, and the useful question is when. The 51 evenly spaced modes have frequencies that are integer multiples of their spacing \(0.5\,\omega/51\), so they all rephase after 102 periods, or 7.0 ps. The integral has by then collected half of the memory peak at \(\tau=0\). At rephasing it crosses a whole copy of that peak, adding twice as much, and the computed integral becomes 3.00 times its plateau. Since 7 ps is far shorter than 10 µs, these 51 closed modes do not sustain capture. For an evenly spaced set the rephasing time must greatly exceed \(1/k\).

**Q:** Suppose one local mode really dominates, but it loses energy to the rest of the lattice.

**A:** Then the resonant trap level itself decays. Couple it with strength \(u\) to bath states at energies \(\varepsilon_q=q\delta\), with \(q\) running over a wide range of integers. Eliminating their amplitudes gives

\[
\dot c_f=-\frac{iv}{\hbar}c_i-\frac{u^2}{\hbar^2}\int_0^tdt'\sum_qe^{-iq\delta(t-t')/\hbar}\,c_f(t').
\]

The sum is a train of pulses of weight \(2\pi\hbar/\delta\), at delays \(0,\,2\pi\hbar/\delta,\dots\). The pulse at zero delay lies at the end of the integral and counts half, giving \(-(\kappa/2)c_f\) with \(\kappa=2\pi u^2/(\hbar\delta)\). The next pulse is the recurrence. Before it arrives, use \(\dot c_i=-ivc_f/\hbar\), differentiate once, and eliminate \(c_f\):

\[
\ddot c_i+\frac\kappa2\dot c_i+\frac{v^2}{\hbar^2}c_i=0,\qquad
\lambda=-\frac\kappa4\pm\sqrt{\frac{\kappa^2}{16}-\frac{v^2}{\hbar^2}} .
\]

If \(v>\hbar\kappa/4\), the carrier still oscillates while decaying. If \(v\ll\hbar\kappa/4\), the slow root is \(-2v^2/(\hbar^2\kappa)\), and squaring the amplitude doubles the exponent:

\[
k=\frac{4v^2}{\hbar^2\kappa}.
\]

A closed bath with \(v=0.1\,\hbar\kappa\) and spacing \(0.05\,\hbar\kappa\) tests this. The fitted rate is \(0.0417\,\kappa\) against \(0.0400\,\kappa\); the unexpanded root gives 0.0417. Survival in i is 0.007 at \(5/\kappa\) before the bath return time \(126/\kappa\) and about 0.006 at the return; it then revives to 0.63 some \(50/\kappa\) later.

For a rough lifetime \(1/\kappa=1\) ps, \(\hbar\kappa/4=1.65\times10^{-4}\) eV, far above \(v\). The rate is \((\kappa/4)[v/(\hbar\kappa/4)]^2=5.4\times10^6\) s⁻¹. It exceeds the band result because the trap was placed on the centre of a narrow line.

**Q:** How much of this should I carry over to a real gate stack?

**A:** The mechanism more than the numbers. Capture times in bias instability range, roughly, from microseconds or less to hours and beyond, so 10 µs is near the fast end. The quantum and the relaxation energy of 1.2 eV are plausible rough values for an oxide trap; \(V\) is a chosen parameter. With a 3 eV barrier and a tunnelling mass of 0.5 electron masses, a trap 0.1 nm deeper has its rate multiplied by about 0.3, other things fixed. Hot phonons raise the single-mode line weight by a factor of 1.6 at 300 K. A 1% change of mode frequency shifts ten quanta by 6 meV, which cuts the largest undamped transfer to the formerly resonant level to \(6.5\times10^{-8}\), so exact resonance is no basis for prediction.

Real devices also break the assumption of one channel state. A 50 nm square channel with an effective mass of 0.4 electron masses has levels on average about 0.48 meV apart, for one spin and one valley, some 54 of them within \(k_BT_L\), and contributions from the occupied ones add. The mass is a round value: in the lowest electron subband on (100) silicon it is about 0.19, which roughly doubles the spacing and halves both the number of levels and the tunnelling rate given next. If scattering or contacts smear these levels over their spacing, they form an electronic continuum. The formula for \(\kappa\), with \(v\) and the channel spacing inserted, then gives tunnelling back from the unrelaxed trap level at \(1.2\times10^7\) s⁻¹. Vibrational decay at \(10^{12}\) s⁻¹ wins easily, and that loss of energy is what holds the charge.

**Q:** Holds it for ever?

**A:** No. In thermal equilibrium, the forward and reverse transitions between a resonant pair of levels must balance. Relative to the bottom of its own ladder, the trap level lies \(p\hbar\omega\) higher than its partner, so for two nondegenerate electronic states the release rate is \(e^{-E_0/k_BT_L}=8\times10^{-11}\) times the capture rate. With one channel level and the band rate above, which was found for cold modes and is about 1.6 times larger at 300 K, release takes of the order of a day. "Irreversible" here means that the phases needed for a coherent return have been dispersed into the surroundings; thermal release remains possible. The numerical output collects most of the values used here.

## Computed values

```
mode quantum 0.060 eV; S 20; p 10; V 1.0e-05 eV
energy released 0.60 eV; relaxation energy 1.20 eV
temperature 300 K; mode period 68.93 fs
-- strong coupling test: S=1, p=1, V=0.3 hw --
late return probability: min 0.0006, max 0.9973
time of that max 12352.3 mode periods
mean return: sampled 0.4519, formula 0.4519
-- one undamped mode, example values --
squared overlap 0->p 5.8163e-03; v 7.6265e-07 eV
p=10.5: population after 1 period 1.059e-08
p=10.5: population after 2 periods 2.2e-24
p=10: population after 1 period 6.378e-09
p=10: population after 10 periods 6.378e-07
return time 2.711 ns
population at half return time 1.000000
population at return time 1.6e-09
largest transfer at detuning 2v 0.5000
300 K: population at return time 0.0582
300 K: upper bound 1-p_0 0.0982
-- damped rate integral at 300 K, in 1/s --
gamma/omega 0.001: p=10 4.841e+07; p=10.5 6.657e+02
gamma/omega 0.010: p=10 4.843e+06; p=10.5 6.655e+03
gamma/omega 0.100: p=10 5.062e+05; p=10.5 6.463e+04
undamped integral, 50.5 periods over 0.5 period 101.00
-- phonon band, mode initially cold --
band 0.045 to 0.075 eV
D at p=10 6.2104e-03; at p=10.5 8.1290e-03
D from time integral at 50 periods, p=10 6.2105e-03
band capture rate p=10 9.881e+04 1/s; p=10.5 1.293e+05 1/s
band capture time p=10 10.12 us
band rate times mode period 6.8e-09
51 modes rephase after 102 periods = 7.03 ps
integral after rephasing over plateau 3.000
band width 0.05 omega, p=10.5: D 0.0
-- resonant level with finite lifetime --
lifetime 1.0 ps; hbar*kappa/4 1.646e-04 eV
capture rate on resonance 5.370e+06 1/s
bath test v=0.1 hbar*kappa: rate/kappa 0.0417, formula 0.0400
bath return time 125.7/kappa; lowest survival before 0.0072
revived survival after return time 0.627
-- size of neglected effects --
hot phonons: line weight at 300 K over cold 1.644
thermal release over capture 8.3e-11
second-order shift of carrier level over v 2.8e-04
1% mode mismatch: detuning 6.0 meV, transfer 6.5e-08
channel 50 nm square, mass 0.4: spacing 0.479 meV
channel levels within kT 54
tunnelling back to channel 1.16e+07 1/s; level decay 1.0e+12 1/s
trap depth 1.0 nm: one quantum = 0.60 MV/cm
field width of undamped resonance 3.1e-05 MV/cm
barrier 3.0 eV, mass 0.5: 0.1 nm deeper, rate x 0.285
```
